# Why an oxide more stable than silica may still react with silicon

**The argument under review**

The manuscript proposes a dioxide film, called Q, as a barrier on silicon at 1000 K. Its case has three parts.

1. The formation free energy of Q is $-9.5$ eV per formula unit and that of silica is $-8.0$ eV. Both contain two oxygen atoms, so silicon would pay 1.5 eV to take the oxygen from Q. Silicon therefore cannot reduce the film.
2. Formation of a silicide together with silica costs 0.2 eV, and formation of a silicate together with free metal costs 1.1 eV. Neither compound is therefore a threat.
3. A silicate is made from the film and silica. No silica is present at the start, so silicate formation may be ignored.

The energies in parts 1 and 2 are correct for the model parameters chosen. The silica value is one of these round model parameters: tabulated data give about $-7.6$ eV at 1000 K, and with that value and the same oxide energy and binding energies, the margin $W$ derived below would be about $+0.2$ eV for Q instead of $-0.2$ eV. All numbers that follow belong to the model set. The question is whether they establish that the contact between Q and silicon is stable. To answer it, one must know which reactions have to be excluded and whether the list is complete.

**Conventions**

Let the oxide be $\mathrm{MO}_y$, with formation free energy $g_{\rm ox}$ per formula unit, and let $g_{\rm S}$ be that of $\mathrm{SiO_2}$. The references are solid M, solid Si and $\mathrm{O_2}$ gas at standard pressure, all at the same temperature, so these three have energy zero. The relations below are linear in the energies and hold in atomic units as in any other; numbers are given in eV.

The phases are bulk and stoichiometric. Solid solution, strain and interface energy are left out, and the system is closed until oxygen exchange is considered. "Stable" means that no mixture of other phases has a lower free energy. It says nothing about the rate of a reaction that is allowed.

One $\mathrm{SiO_2}$ takes up two oxygen atoms, which come from $2/y$ units of oxide. With $r=2/y$, the reduction to free metal is

$$ r\,\mathrm{MO}_y+\mathrm{Si}\rightarrow r\,\mathrm{M}+\mathrm{SiO_2},\qquad D=g_{\rm S}-r\,g_{\rm ox}. $$

"More stable than silica", compared at equal oxygen content, means $D>0$. For Q, $r=1$ and $D=-8.0+9.5=1.5$ eV. Part 1 of the argument thus excludes this one reaction. The metal need not be left free, however, and the silica need not be left as silica.

**Which reactions must be excluded**

Take any phase $i$ with $n_{\rm M}$, $n_{\rm Si}$ and $n_{\rm O}$ atoms per formula unit and free energy $G_i$. Define its metal excess relative to the oxide,

$$ e_i=n_{\rm M}-\frac{n_{\rm O}}{y}. $$

It is zero for $\mathrm{MO}_y$ and for Si. Atoms are conserved, so a product mixture with amounts $x_i\ge 0$, made from $\alpha$ units of oxide and $\beta$ of silicon, obeys $\sum_i x_ie_i=0$. Metal-rich products must be balanced by oxygen-rich ones.

The reactants have free energy $\alpha g_{\rm ox}$, because silicon contributes zero. Oxygen conservation gives $\alpha=\sum_i x_i n_{{\rm O},i}/y$. The free energy change is therefore

$$ \Delta G=\sum_i x_iG_i-\alpha g_{\rm ox}=\sum_i x_ih_i,\qquad h_i=G_i-\frac{n_{{\rm O},i}}{y}\,g_{\rm ox}. $$

Let $E$ be the total metal excess carried by the phases with $e_i>0$. The phases with $e_i<0$ carry $-E$. Define

$$ m_+=\min_{e_i>0}\frac{h_i}{e_i},\qquad m_-=\min_{e_i<0}\frac{h_i}{|e_i|}. $$

Writing $x_ih_i=x_i|e_i|\,(h_i/|e_i|)$ and replacing each ratio by its minimum gives

$$ \Delta G\ \ge\ E\,(m_++m_-)+\sum_{e_i=0}x_ih_i . $$

If $m_++m_-\ge 0$ and every phase with $e_i=0$ has $h_i\ge0$, no reaction lowers the free energy.

The condition is also necessary. Suppose $m_++m_-<0$, and let phases $p$ and $q$ attain the two minima. The mixture of $1/e_p$ units of $p$ and $1/|e_q|$ units of $q$ has zero total excess. Its metal and oxygen are then in the ratio $1:y$, so its atoms form some $\mathrm{MO}_y$ and a non-negative amount of Si. Its energy relative to these reactants is $m_++m_-<0$. Wherever both reactants are present, this reaction can run to some extent and lower the free energy. A phase with $e_i=0$ and $h_i<0$ does the same by itself.

It is thus enough to examine pairs, one metal-rich phase with one oxygen-rich phase, besides any phase of zero excess. This criterion was tested against direct minimization over all mixtures for 300 random phase sets, of which 141 were stable and 159 unstable.

**The condition for silicides and silicates**

Consider silicides $\mathrm{M}_m\mathrm{Si}_n$ and silicates $(\mathrm{MO}_y)_p(\mathrm{SiO_2})_q$, next to M, Si, $\mathrm{O_2}$ and the two oxides. Let $a$ be the largest binding energy per metal atom among the silicides, relative to M and Si. Let $b$ be the largest binding energy per $\mathrm{SiO_2}$ unit among the silicates, relative to the two oxides. Both count positive for a bound compound, and each is set to zero if no compound binds.

On the metal-rich side, free metal has $e=1$ and $h=0$. A silicide with binding $a_i$ per metal atom has $e=m$ and $h=-m a_i$, hence $h/e=-a_i$. So $m_+=-a$.

On the oxygen-rich side, silica has $e=-2/y=-r$ and $h=g_{\rm S}-r g_{\rm ox}=D$, so $h/|e|=D/r$. A silicate with binding $b_i$ contains $py+2q$ oxygen atoms. Its excess is $p-(py+2q)/y=-qr$, and

$$ h=\left(p\,g_{\rm ox}+q\,g_{\rm S}-q\,b_i\right)-(p+qr)\,g_{\rm ox}=q\,(D-b_i), $$

which gives $h/|e|=(D-b_i)/r$. Oxygen gas has $e=-r$ and $h=-r g_{\rm ox}$, so its ratio is $-g_{\rm ox}$. This exceeds the silica ratio $D/r=g_{\rm S}/r-g_{\rm ox}$, because $g_{\rm S}<0$, and oxygen gas does not set the minimum. So $m_-=(D-b)/r$.

Multiplying $m_++m_-$ by the positive number $r$ gives the criterion per $\mathrm{SiO_2}$ unit formed:

$$ W=D-r\,a-b>0, $$

with $W=0$ marginal. When both compounds bind, $W$ is the cost of the reaction that forms them together,

$$ \left(\frac pq+r\right)\mathrm{MO}_y+\left(1+\frac{rn}{m}\right)\mathrm{Si}\rightarrow\frac rm\,\mathrm{M}_m\mathrm{Si}_n+\frac1q\,(\mathrm{MO}_y)_p(\mathrm{SiO_2})_q . $$

If neither a silicide nor a silicate binds, then $a=b=0$ and $W=D$: the comparison with silica is then sufficient. In general $W\le D$, so $D>0$ is necessary but not sufficient. The factor $r$ also matters. For a monoxide, $y=1$ and $r=2$, so two metal atoms are freed per silica unit and the silicide binding counts twice.

**Where the argument for Q fails**

For a dioxide with the compounds $\mathrm{MSi_2}$ and $\mathrm{MSiO_4}$, $r=1$ and there are four reactions:

$$
\begin{aligned}
\mathrm{MO_2+Si}&\rightarrow\mathrm{M+SiO_2}: & &D\\
\mathrm{MO_2+3\,Si}&\rightarrow\mathrm{MSi_2+SiO_2}: & &D-a\\
\mathrm{2\,MO_2+Si}&\rightarrow\mathrm{M+MSiO_4}: & &D-b\\
\mathrm{2\,MO_2+3\,Si}&\rightarrow\mathrm{MSi_2+MSiO_4}: & &D-a-b
\end{aligned}
$$

The parameters of Q are $a=1.3$ eV and $b=0.4$ eV. The first three costs are 1.5, $1.5-1.3=0.2$ and $1.5-0.4=1.1$ eV, as the manuscript says. The fourth is

$$ W=1.5-1.3-0.4=-0.2\ \text{eV}\quad(-19.3\ \text{kJ/mol}). $$

The contact is unstable. Part 2 fails because the two savings add: the silicide binds the freed metal and the silicate binds the silica, and neither hinders the other. Excluding each compound with an unbound partner does not exclude both together.

Part 3 fails for a related reason. The fourth reaction is the sum of the second, at $+0.2$ eV, and $\mathrm{MO_2+SiO_2\rightarrow MSiO_4}$, at $-0.4$ eV. The silica cancels in the sum. No silica need be present at the start, because the oxide itself supplies the oxygen and part of its metal is reduced to silicide.

The cancellation has a further consequence. With $g(\mathrm{MSiO_4})=g_{\rm ox}+g_{\rm S}-b$ and $g(\mathrm{MSi_2})=-a$,

$$ W=g(\mathrm{MSiO_4})+g(\mathrm{MSi_2})-2\,g(\mathrm{MO_2}). $$

Once the formation energy of the silicate is known, that of silica does not enter the decisive reaction at all. For Q the silicate has $-9.5-8.0-0.4=-17.9$ eV, and $-17.9-1.3+19.0=-0.2$ eV again. This form also shows the sensitivity to data. With the other two energies fixed, an error $\delta$ in $g(\mathrm{MO_2})$ changes $W$ by $-2\delta$. An oxide energy lower by 0.1 eV, about one per cent of its value, would bring Q to the margin.

**What the reaction leaves behind**

The sign of $W$ decides whether the contact can react. It does not by itself name the final products. Let one $\mathrm{MO_2}$ meet ample silicon, with $a$ and $b$ non-negative. Free metal can then be turned into silicide, and free oxygen into silica, without raising the energy. It suffices to consider $s$ units of silica, $t$ of silicate and $v$ of silicide. Zero total excess requires $v=s+t$. The metal in silicide and silicate cannot exceed one atom, so $v+t=s+2t\le1$. The energy change is

$$ \Delta G=-a\,v+D\,s+(D-b)\,t=(D-a)\,s+W\,t . $$

A linear function on this triangle has its minimum at a corner, and the corners are $(s,t)=(0,0)$, $(1,0)$ and $(0,\tfrac12)$. Hence

$$ \Delta G_{\min}=\min\left(0,\;D-a,\;\tfrac12W\right)\quad\text{per }\mathrm{MO_2}. $$

For Q the three entries are 0, 0.2 and $-0.1$ eV. Half a silicide and half a silicate form per $\mathrm{MO_2}$, and 0.1 eV is released.

A second model oxide, P, has $g_{\rm ox}=-9.0$, $a=1.5$ and $b=0.2$ eV. It too is more stable than silica, with $D=1.0$ eV. Here $D-a=-0.5$ eV and $W=-0.7$ eV. The reaction with the more negative cost as written does not win in excess silicon, because it consumes two $\mathrm{MO_2}$: it yields $-0.35$ eV per $\mathrm{MO_2}$ against $-0.5$ eV for silicide and silica. Direct minimization gives $\mathrm{MSi_2+SiO_2}$ and unused silicon. Equivalently, any silicate would be reduced further by

$$ \mathrm{MSiO_4+3\,Si\rightarrow MSi_2+2\,SiO_2},\qquad 2g_{\rm S}-a-(g_{\rm ox}+g_{\rm S}-b)=D-a+b, $$

which is $-0.3$ eV for P but $+0.6$ eV for Q.

**A stable case and its oxygen window**

A third model oxide, R, has $g_{\rm ox}=-10.5$ eV and the same $a$ and $b$ as Q. Now $D=2.5$ eV and $W=2.5-1.3-0.4=0.8$ eV (77.2 kJ/mol). All four reactions cost energy, and minimization leaves $\mathrm{MO_2}$ and Si unchanged.

The margin has a second meaning, in terms of chemical potentials. Where silicon and the oxide coexist,

$$ \mu_{\rm Si}=0,\qquad \mu_{\rm M}+\frac1r\,\mu_{\rm O_2}=g_{\rm ox}, $$

since $y/2=1/r$. One potential remains free. A further phase does not form if its atoms, valued at these potentials, cost no more than the phase itself. For the silicides this reads $m\mu_{\rm M}\le-m a_i$ for each one, hence $\mu_{\rm M}\le-a$. Inserting $\mu_{\rm M}=g_{\rm ox}-\mu_{\rm O_2}/r$ gives a lower limit on $\mu_{\rm O_2}$. For a silicate,

$$ p\,\mu_{\rm M}+\frac{py+2q}{2}\,\mu_{\rm O_2}=p\,g_{\rm ox}+q\,\mu_{\rm O_2}\le p\,g_{\rm ox}+q\,g_{\rm S}-q\,b_i , $$

which gives an upper limit. Together,

$$ r\,(g_{\rm ox}+a)\ \le\ \mu_{\rm O_2}\ \le\ g_{\rm S}-b . $$

The width is $g_{\rm S}-b-r g_{\rm ox}-r a=W$. The contact is stable when there is an oxygen potential low enough to avoid silicate and high enough to avoid silicide. For Q the lower limit, $-9.5+1.3=-8.2$ eV, lies above the upper limit, $-8.0-0.4=-8.4$ eV, so no such potential exists.

For R the window runs from $-9.2$ to $-8.4$ eV. With ideal oxygen gas, $\mu_{\rm O_2}=k_{\rm B}T\ln(p/p^\circ)$, where $p$ now denotes pressure and $p^\circ$ its standard value. At 1000 K, $k_{\rm B}T=0.0862$ eV, and the edges lie at $\log_{10}(p/p^\circ)=-46.4$ and $-42.3$. Such numbers are a measure of the oxygen potential inside the layers, not pressures to be set in a furnace.

They do bear on the manuscript's use of "stable". An ambient with oxygen at $10^{-10}$ of standard pressure lies about 32 decades above the upper edge. If that oxygen reaches the interface, oxide and silicon form silicate, although the closed contact is stable, and any silicon left over tends to oxidize to silica, which needs only $\mu_{\rm O_2}>g_{\rm S}=-8.0$ eV. Just above the window silicate alone forms: minimization with oxygen held 0.05 eV above it, at one M to three Si, gives $\mathrm{MSiO_4}$ and remaining silicon; 0.05 eV below the window it gives $\mathrm{MSi_2}$ and silicon. Whether R survives an oxygen anneal is thus a question of transport, which $W$ does not answer.

**A silica interlayer**

If the silicon carries silica before R is deposited, the starting composition is no longer a mixture of oxide and silicon, and $W$ does not decide whether silicate forms. It matters again once the silica is used up: if there is less silica than oxide, the remaining oxide still coexists with silicon, and the sign of $W$ decides whether silicide follows. The reaction $\mathrm{MO_2+SiO_2\rightarrow MSiO_4}$ changes the free energy by $-b=-0.4$ eV and reduces no metal. Minimization for one $\mathrm{MO_2}$, one $\mathrm{SiO_2}$ and five Si gives one $\mathrm{MSiO_4}$ and leaves all five Si. Finding silicate at such an interface therefore does not show that silicon has reduced the oxide. Finding silicide as well would point to reduction.

**Conditions on the conclusion**

The value of $W$ is only as complete as its list of phases. A further phase can lower $m_+$ or $m_-$, or add a zero-excess phase with $h<0$; it cannot raise the margin. A suboxide $\mathrm{MO}_x$ with $x<y$, for example, has $e=1-x/y>0$ and $h=G-(x/y)\,g_{\rm ox}$. It replaces the silicide as the dangerous metal-rich product if $h/e<-a$. Gaseous SiO has $e=-1/y$ and belongs on the oxygen-rich side, with a free energy that falls as its partial pressure falls. If it is pumped away, a contact with $W>0$ may still decompose.

For very thin films the neglected interface energy can decide. Let a film hold $N$ formula units per area, let full conversion release $|\Delta g|$ per unit, and let the new interfaces cost an extra $\Delta\gamma>0$ per area. Full conversion lowers the total energy if $N|\Delta g|>\Delta\gamma$, so a sufficiently thin film of Q may resist it. That would be a property of the film and its interfaces, and would have to be shown separately.

**Requested changes**

The claim that Q is stable on silicon should be withdrawn for these parameters. A revised selection rule should state $W$, the silicides, silicates and suboxides considered, and the uncertainty of $W$ itself. For Q, with the other two formation energies held fixed, an error of little more than one per cent in that of the oxide or of the silicate is enough to reverse its sign; if instead $a$, $b$ and $g_{\rm S}$ are held fixed, the oxide error needed is 0.2 eV, about two per cent. The closed contact, the contact with a silica interlayer and the contact open to oxygen should be treated as three separate cases. The numerical output below gives the reaction costs and equilibrium products for P, Q and R.

## Computed values

```
random phase sets, pair theorem: 141 stable, 159 unstable
random phase sets, W criterion: 115 stable, 85 unstable
temperature: 1000 K
g(SiO2): -8.00 eV per formula unit
P: g(MO2) -9.00, a 1.50, b 0.20 eV
P: cost of M + SiO2: 1.00 eV
P: cost of MSi2 + SiO2: -0.50 eV
P: cost of M + MSiO4: 0.80 eV
P: cost of MSi2 + MSiO4 (= W): -0.70 eV = -67.5 kJ/mol
P: cost of MSiO4 + 3 Si -> MSi2 + 2 SiO2: -0.30 eV
P: 1 MO2 + 5 Si becomes 2.00 Si + 1.00 SiO2 + 1.00 MSi2
P: energy change per MO2: -0.50 eV
Q: g(MO2) -9.50, a 1.30, b 0.40 eV
Q: cost of M + SiO2: 1.50 eV
Q: cost of MSi2 + SiO2: 0.20 eV
Q: cost of M + MSiO4: 1.10 eV
Q: cost of MSi2 + MSiO4 (= W): -0.20 eV = -19.3 kJ/mol
Q: cost of MSiO4 + 3 Si -> MSi2 + 2 SiO2: 0.60 eV
Q: 1 MO2 + 5 Si becomes 3.50 Si + 0.50 MSi2 + 0.50 MSiO4
Q: energy change per MO2: -0.10 eV
R: g(MO2) -10.50, a 1.30, b 0.40 eV
R: cost of M + SiO2: 2.50 eV
R: cost of MSi2 + SiO2: 1.20 eV
R: cost of M + MSiO4: 2.10 eV
R: cost of MSi2 + MSiO4 (= W): 0.80 eV = 77.2 kJ/mol
R: cost of MSiO4 + 3 Si -> MSi2 + 2 SiO2: 1.60 eV
R: 1 MO2 + 5 Si becomes 5.00 Si + 1.00 MO2
R: energy change per MO2: 0.00 eV
k_B T: 0.08617 eV
R: lower edge of mu_O2: -9.20 eV, log10(p/p_standard) -46.4
R: upper edge of mu_O2: -8.40 eV, log10(p/p_standard) -42.3
R: width of window: 0.80 eV
R: open oxygen, 0.05 eV below window, M:Si = 1:3: 1.00 Si + 1.00 MSi2
R: open oxygen, middle of window, M:Si = 1:3: 3.00 Si + 1.00 MO2
R: open oxygen, 0.05 eV above window, M:Si = 1:3: 2.00 Si + 1.00 MSiO4
R: 1 MO2 + 1 SiO2 + 5 Si becomes 5.00 Si + 1.00 MSiO4
R: energy change with silica interlayer: -0.40 eV
```
